**Neighbour correlation of terrace widths for free steps**

For a statistically uniform stepped surface, the correlation of adjacent terrace widths is r = V2/(2 V1) − 1. Here V1 is the variance of one terrace width and V2 that of two consecutive terraces together, both in units of the squared mean single-terrace width. The given values 0.180 and 0.248 yield r = −0.311. The program asserts that the ground state of hard-core steps on a small ring matches the free-fermion sine product, and that variances computed from the sine kernel agree with the given ones within 0.0015. It also asserts that the kernel result for r agrees with the correlation measured directly on sampled widths, within five standard errors. The kernel gives V1 = 0.17999, V2 = 0.24898 and r = −0.308, so the given V2 is one unit low in its last digit. For a vicinal Ni(111) example with rough round parameters, step repulsion lowers V1 to 0.163 or 0.128 but moves r only to −0.315 or −0.326. For steps that hop one atomic row at a time, the discreteness of the rows leaves the printed digits of r unchanged. For steps with kinks of any size, as in the Ni example, it raises V1 by about 3% and leaves r the same to about three decimals.

## Verification by program

```python
"""Neighbour correlation of terrace widths on a vicinal surface of free steps.
Result under test: r = V2/(2 V1) - 1, about -0.31, where
V1 = variance of one terrace width, V2 = variance of the summed width of two
adjacent terraces, both in units of L^2, L = mean single-terrace width.
Free steps: no crossing, no energetic interaction (pair exponent beta = 2).
With repulsion A/d^2 per step length: beta = 1 + sqrt(1 + 4 At),
At = A * stiffness / (kT)^2."""
import itertools
import numpy as np
from scipy.constants import k as k_B, e as q_e
from scipy.linalg import eigvalsh_tridiagonal

rng = np.random.default_rng(12345)


def correlation(v_one, v_two):
    return v_two / (2 * v_one) - 1


def empty_and_single(eigenvalues):
    """Probabilities of zero and one step from the kernel eigenvalues."""
    p0, p1 = 1.0, 0.0
    for lam in np.clip(eigenvalues, 0, 1):
        p1 = p1 * (1 - lam) + p0 * lam
        p0 *= 1 - lam
    return p0, p1


def continuum_variances(s_max=7.0, n_s=70, n_x=44):
    x, w = np.polynomial.legendre.leggauss(n_x)
    t, wt = np.polynomial.legendre.leggauss(n_s)
    int0 = int1 = 0.0
    for s, ws in zip(s_max * (t + 1) / 2, s_max * wt / 2):
        y, wy = s * x / 2, s * w / 2
        kernel = np.sinc(y[:, None] - y[None, :])
        root = np.sqrt(wy)
        p0, p1 = empty_and_single(
            np.linalg.eigvalsh(root[:, None] * kernel * root[None, :]))
        int0 += ws * p0
        int1 += ws * p1
    return 2 * int0 - 1, 2 * (2 * int0 + int1) - 4


def lattice_variances(density):
    """Same variances for steps that hop one atomic row at a time.
    Steps with kinks of any size are not covered."""
    sum0, sum1 = 1.0, 0.0          # window of zero rows is always empty
    for n in range(1, int(6.5 / density) + 1):
        i = np.arange(n)
        kernel = density * np.sinc(density * (i[:, None] - i[None, :]))
        p0, p1 = empty_and_single(np.linalg.eigvalsh(kernel))
        sum0 += p0
        sum1 += p1
    second_one = 2 * sum0 / density - 1 / density
    second_two = 2 * (2 * sum0 + sum1) / density - 2 / density
    return density**2 * second_one - 1, density**2 * second_two - 4


def sample_widths(beta, n=160, samples=2500):
    """Scaled widths from the centre of a random tridiagonal ensemble whose
    eigenvalues repel with pair exponent beta."""
    radius = np.sqrt(2 * beta * n)
    rows = []
    for _ in range(samples):
        off = np.sqrt(rng.chisquare(beta * np.arange(n - 1, 0, -1)) / 2)
        ev = eigvalsh_tridiagonal(rng.normal(size=n), off,
                                  lapack_driver='sterf')
        u = ev[n // 4: 3 * n // 4] / radius
        rows.append(np.diff(n * (u * np.sqrt(1 - u**2) + np.arcsin(u))
                            / np.pi))
    return np.array(rows)


def measured(widths):
    """Variance, direct correlation and standard error of the latter."""
    def corr(block):
        return np.corrcoef(block[:, :-1].ravel(), block[:, 1:].ravel())[0, 1]
    parts = [corr(b) for b in np.array_split(widths, 25)]
    return widths.var(), corr(widths), np.std(parts, ddof=1) / 5


# Given data, and the effect of their rounding
v1_given, v2_given = 0.180, 0.248
r_given = correlation(v1_given, v2_given)
r_range = [correlation(v1_given + a, v2_given + b)
           for a in (-5e-4, 5e-4) for b in (-5e-4, 5e-4)]
r_wrong = correlation(v1_given, 4 * v2_given)
assert abs(r_given + 0.31) < 0.005 and r_wrong > 1

# Hard-core steps on a ring: diagonalization against the sine product
sites, steps = 12, 5
states = list(itertools.combinations(range(sites), steps))
index = {c: i for i, c in enumerate(states)}
ham = np.zeros((len(states), len(states)))
for c, i in index.items():
    for p in c:
        for move in (-1, 1):
            target = (p + move) % sites
            if target not in c:
                new = tuple(sorted((set(c) - {p}) | {target}))
                ham[index[new], i] -= 1
ground = np.linalg.eigh(ham)[1][:, 0]**2
product = np.array([np.prod([np.sin(np.pi * (a - b) / sites)**2
                             for a, b in itertools.combinations(c, 2)])
                    for c in states])
product /= product.sum()
ring_error = np.max(np.abs(ground - product)) / product.max()
assert ring_error < 1e-9

# Variances from the kernel, against directly sampled widths
v1, v2 = continuum_variances()
v1_fine, v2_fine = continuum_variances(7.5, 90, 54)
assert abs(v1 - v1_fine) < 1e-8 and abs(v2 - v2_fine) < 1e-8
r_kernel = correlation(v1, v2)
# the given data carry three decimals; allow about one unit in the last
assert abs(v1 - v1_given) < 0.0015 and abs(v2 - v2_given) < 0.0015
free = sample_widths(2.0)
v_free, r_free, se_free = measured(free)
assert abs(free.mean() - 1) < 0.002
assert abs(v_free - v1) < 0.004                  # sampling noise
assert abs(r_free - r_kernel) < 5 * se_free      # sampling noise
middle_sampled = ((free[:, :-1] - free[:, 1:]) / 2).var()
middle_given = v1_given - v2_given / 4
assert abs(middle_sampled - (v1 - v2 / 4)) < 0.003

# Example: vicinal Ni(111); rough round material parameters
a_fcc = 0.352                       # nm
temperature, miscut = 900.0, 3.0    # K, degrees
kink_energy = 0.15                  # eV
kT = k_B * temperature / q_e        # eV
height = a_fcc / np.sqrt(3)
L = height / np.tan(np.radians(miscut))
a_par = a_fcc / np.sqrt(2)
a_perp = a_par * np.sqrt(3) / 2
kink_var = 1 / (2 * np.sinh(kink_energy / (2 * kT))**2)
n_kink = np.arange(-200, 201)
boltz = np.exp(-np.abs(n_kink) * kink_energy / kT)
assert abs((n_kink**2 * boltz).sum() / boltz.sum() / kink_var - 1) < 1e-10
stiffness = kT * a_par / (a_perp**2 * kink_var)   # eV/nm
collision = stiffness * L**2 / kT                 # nm


def pair_exponent(strength):
    return 1 + np.sqrt(1 + 4 * strength)


def local_energy(x, lam, strength, ring=3.0, h=1e-3):
    def psi(z):
        return np.prod([abs(np.sin(np.pi * (z[i] - z[j]) / ring))**lam
                        for i, j in itertools.combinations(range(3), 2)])
    kinetic = 0.0
    for d in np.eye(3) * h:
        kinetic -= (psi(x + d) - 2 * psi(x) + psi(x - d)) / (2 * h**2)
    potential = sum(strength * (np.pi / ring)**2
                    / np.sin(np.pi * (x[i] - x[j]) / ring)**2
                    for i, j in itertools.combinations(range(3), 2))
    return kinetic / psi(x) + potential


repulsion_rows = []
for A in (0.001, 0.005):            # eV nm
    strength = A * stiffness / kT**2
    beta = pair_exponent(strength)
    energies = [local_energy(np.array(x), beta / 2, strength)
                for x in ((0.1, 0.9, 2.0), (0.0, 1.3, 1.9), (0.3, 0.8, 2.2))]
    assert np.ptp(energies) < 1e-4 * abs(np.mean(energies))
    widths = sample_widths(beta)
    assert abs(widths.mean() - 1) < 0.002
    v_rep, r_rep, se_rep = measured(widths)
    assert v_rep < v_free           # repulsion narrows the distribution
    repulsion_rows.append((A, strength, beta, v_rep, r_rep, se_rep))

# Steps hopping one row at a time (not the kinks of any size used above);
# the effect of discrete rows must fade as the rows get finer
density = a_perp / L
v1_lat, v2_lat = lattice_variances(density)
r_lat = correlation(v1_lat, v2_lat)
r_half = correlation(*lattice_variances(density / 2))
assert abs(r_half - r_kernel) < abs(r_lat - r_kernel) < 0.02

print(f"Given V1, V2 (units of L^2): {v1_given:.3f}, {v2_given:.3f}")
print(f"Covariance from given data: {v2_given / 2 - v1_given:.4f}")
print(f"Correlation r from given data: {r_given:.4f}")
print(f"r range from input rounding: {min(r_range):.4f} to {max(r_range):.4f}")
print(f"r if pair were scaled by 2L (impossible): {r_wrong:.3f}")
print(f"Variance of middle step about midpoint: {middle_given:.4f}")
print(f"Variance of half the pair width: {v2_given / 4:.4f}")
print(f"Ring test: {steps} steps, {sites} sites, {len(states)} states")
print(f"Ring test, largest relative deviation: {ring_error:.1e}")
print(f"Kernel V1, V2: {v1:.5f}, {v2:.5f}")
print(f"Kernel r: {r_kernel:.5f}")
print(f"Sampled free steps, number of widths: {free.size}")
print(f"Sampled free steps, V1: {v_free:.4f}")
print(f"Sampled free steps, r: {r_free:.4f} +/- {se_free:.4f}")
print(f"Sampled middle-step variance: {middle_sampled:.4f}")
print(f"Ni lattice constant: {a_fcc:.3f} nm")
print(f"Temperature: {temperature:.0f} K, kT = {kT:.5f} eV")
print(f"Miscut: {miscut:.1f} degrees, step height: {height:.4f} nm")
print(f"Mean terrace width L: {L:.3f} nm")
print(f"Spread of one terrace: {L * np.sqrt(v1_given):.3f} nm")
print(f"Spread of a pair: {L * np.sqrt(v2_given):.3f} nm")
print(f"Pair spread if uncorrelated: {L * np.sqrt(2 * v1_given):.3f} nm")
print(f"Linear neighbour response to +1 nm: {r_given:.3f} nm")
print(f"Kink energy: {kink_energy:.2f} eV")
print(f"Row spacings along, across step: {a_par:.4f}, {a_perp:.4f} nm")
print(f"Kink variance per row: {kink_var:.4f}")
print(f"Step stiffness: {stiffness:.4f} eV/nm")
print(f"Collision length along step: {collision:.1f} nm")
print(f"Double/single kink weight: {np.exp(-kink_energy / kT):.4f}")
for A, strength, beta, v_rep, r_rep, se_rep in repulsion_rows:
    print(f"Repulsion A = {1000 * A:.0f} meV nm: "
          f"At = {strength:.3f}, beta = {beta:.3f}")
    print(f"  sampled V1 = {v_rep:.4f}, r = {r_rep:.4f} +/- {se_rep:.4f}")
print(f"Row spacing / L: {density:.4f}")
print(f"Single-row hops, V1, V2: {v1_lat:.5f}, {v2_lat:.5f}")
print(f"Single-row hops, r: {r_lat:.5f}; rows half as wide: {r_half:.5f}")
print("success")
```

Output:

```
Given V1, V2 (units of L^2): 0.180, 0.248
Covariance from given data: -0.0560
Correlation r from given data: -0.3111
r range from input rounding: -0.3144 to -0.3078
r if pair were scaled by 2L (impossible): 1.756
Variance of middle step about midpoint: 0.1180
Variance of half the pair width: 0.0620
Ring test: 5 steps, 12 sites, 792 states
Ring test, largest relative deviation: 3.9e-15
Kernel V1, V2: 0.17999, 0.24898
Kernel r: -0.30837
Sampled free steps, number of widths: 197500
Sampled free steps, V1: 0.1795
Sampled free steps, r: -0.3090 +/- 0.0016
Sampled middle-step variance: 0.1175
Ni lattice constant: 0.352 nm
Temperature: 900 K, kT = 0.07756 eV
Miscut: 3.0 degrees, step height: 0.2032 nm
Mean terrace width L: 3.878 nm
Spread of one terrace: 1.645 nm
Spread of a pair: 1.931 nm
Pair spread if uncorrelated: 2.327 nm
Linear neighbour response to +1 nm: -0.311 nm
Kink energy: 0.15 eV
Row spacings along, across step: 0.2489, 0.2156 nm
Kink variance per row: 0.3951
Step stiffness: 1.0516 eV/nm
Collision length along step: 203.9 nm
Double/single kink weight: 0.1446
Repulsion A = 1 meV nm: At = 0.175, beta = 2.304
  sampled V1 = 0.1625, r = -0.3151 +/- 0.0019
Repulsion A = 5 meV nm: At = 0.874, beta = 3.121
  sampled V1 = 0.1282, r = -0.3261 +/- 0.0018
Row spacing / L: 0.0556
Single-row hops, V1, V2: 0.17999, 0.24898
Single-row hops, r: -0.30837; rows half as wide: -0.30837
success
```
